**Local-energy tails from a wrong cusp**

If a trial function Ψ is nonzero where two particles meet but has the wrong cusp, its local energy E_L = HΨ/Ψ behaves as g/r, and sampling Ψ² gives a tail density C/E⁴ with C = 4πP₀|g|³. Here r is the separation, g the uncancelled Coulomb strength, and P₀ the normalized Ψ² at r = 0 integrated over all other coordinates. The program asserts that the closed-form helium local energy agrees with finite differences, and that the tail coefficients agree with sampling of the coalescence region for three wrong electron cusps and with numerical integration for two hydrogen orbitals. It also asserts the mean, the variance and the linear growth of the truncated fourth moment for helium without a Jastrow factor. In batches of 1000 and 27000 samples, the width of the sample variance falls as N^-0.28 with the wrong cusp, on its slow approach to N^(-1/3), and as N^-0.51 with the right one. Further assertions cover two exceptions: a parallel-spin pair, whose tail falls faster, and nodes of an inexact function at which HΨ does not vanish, which produce an E⁻⁴ tail on both sides.

## Program and output

```python
"""
Result under test: if a trial function psi is nonzero where two particles meet
but has the wrong cusp, the local energy E_L = (H psi)/psi behaves as g/r, and
sampling |psi|^2 gives the tail density C/|E|^4 with C = 4 pi |g|^3 P0.
P0 is the normalized |psi|^2 at r = 0, integrated over all other coordinates.
The variance of E_L is finite; its fourth moment diverges.

Main example: helium (Z = 2), hartree atomic units,
psi = exp(-Z (r1 + r2) + gamma u / (1 + b u)), u = electron-electron distance.
The electron-electron cusp is right for gamma = 1/2; in general g = 1 - 2 gamma.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq

rng = np.random.default_rng(20240611)
Z = 2.0
B = 1.0
HARTREE_EV = constants.physical_constants["Hartree energy in eV"][0]


def local_energy(r1, r2, u, gamma):
    """Derived closed form of the helium local energy."""
    d = 1.0 + B * u
    j1 = gamma / d**2
    j2 = -2.0 * gamma * B / d**3
    angular = (r1 + r2) * (u**2 - (r1 - r2)**2) / (2.0 * r1 * r2 * u)
    return -Z**2 + (1.0 - 2.0 * j1) / u - j2 - j1**2 + Z * j1 * angular


def psi_helium(x, gamma):
    r1, r2 = np.linalg.norm(x[:3]), np.linalg.norm(x[3:])
    u = np.linalg.norm(x[:3] - x[3:])
    return np.exp(-Z * (r1 + r2) + gamma * u / (1.0 + B * u))


def local_energy_by_differences(x, gamma):
    """H psi / psi from fourth-order finite differences in six dimensions."""
    r1, r2 = np.linalg.norm(x[:3]), np.linalg.norm(x[3:])
    u = np.linalg.norm(x[:3] - x[3:])
    h = 0.02 * min(r1, r2, u)
    centre = psi_helium(x, gamma)
    laplacian = 0.0
    for k in range(6):
        e = np.zeros(6)
        e[k] = h
        near = psi_helium(x + e, gamma) + psi_helium(x - e, gamma)
        far = psi_helium(x + 2 * e, gamma) + psi_helium(x - 2 * e, gamma)
        laplacian += (16 * near - far - 30 * centre) / (12 * h**2)
    return -0.5 * laplacian / centre - Z / r1 - Z / r2 + 1.0 / u


print(f"Helium: Z = {Z:.0f}, Jastrow range parameter b = {B:.1f} bohr^-1")

# Local energy: closed form against finite differences, far and near u = 0
first = np.array([0.5, -0.3, 0.4])
direction = np.array([2.0, 1.0, -2.0]) / 3.0
for gamma in (0.0, 0.25, 0.5, 1.0):
    for u in (0.9, 0.001):
        second = first + u * direction
        numeric = local_energy_by_differences(
            np.concatenate([first, second]), gamma)
        formula = local_energy(np.linalg.norm(first),
                               np.linalg.norm(second), u, gamma)
        assert abs(numeric - formula) * u < 1e-4
        if gamma == 0.0:
            assert abs(numeric - (-Z**2 + 1.0 / u)) * u < 1e-4
    # bounded terms of a few hartree contribute a few times u = 0.001
    assert abs(u * numeric - (1.0 - 2.0 * gamma)) < 0.01
    print(f"gamma = {gamma:.2f}: u*E_L at u = 0.001 bohr: "
          f"{u * numeric:.4f} hartree bohr")


def sample_pairs(count):
    """Independent draws from exp(-2Z(r1+r2)): distances r1, r2 and u."""
    r1, r2 = rng.standard_gamma(3.0, (2, count)) / (2.0 * Z)
    one_minus_cos = rng.uniform(0.0, 2.0, count)
    u = np.sqrt((r1 - r2)**2 + 2.0 * r1 * r2 * one_minus_cos)
    return r1, r2, u


def distance_density(u):
    """Derived density of u for gamma = 0."""
    s = 2.0 * Z * u
    return 0.5 * Z**3 * u**2 * np.exp(-s) * (1.0 + s + s**2 / 3.0)


def average(function, lower=0.0):
    weighted = lambda u: distance_density(u) * function(u)
    return (quad(weighted, lower, 1.0, limit=300)[0]
            + quad(weighted, 1.0, np.inf, limit=300)[0])


# Distance density against direct sampling
u_test = sample_pairs(1_000_000)[2]
sampled_fraction = np.mean(u_test < 0.5)
assert abs(average(lambda u: 1.0) - 1.0) < 1e-8
assert abs(sampled_fraction - quad(distance_density, 0, 0.5)[0]) < 0.003
print(f"Fraction with u < 0.5 bohr: density "
      f"{quad(distance_density, 0, 0.5)[0]:.4f}, sampled {sampled_fraction:.4f}")

# Tail coefficient from the coalescence region, for three wrong cusps
THRESHOLD = 4000.0
for gamma in (0.0, 0.25, 1.0):
    g = 1.0 - 2.0 * gamma
    boost = lambda u: np.exp(2.0 * gamma * u / (1.0 + B * u))
    on_top = Z**3 / (8.0 * np.pi) / average(boost)
    predicted = 4.0 * np.pi * abs(g)**3 * on_top
    n = 400_000
    radius = 1.3 * abs(g) / THRESHOLD
    r1 = rng.standard_gamma(3.0, n) / (4.0 * Z)
    u = radius * rng.uniform(0.0, 1.0, n)**(1.0 / 3.0)
    r2 = np.sqrt(r1**2 + u**2 + 2.0 * r1 * u * rng.uniform(-1.0, 1.0, n))
    proposal = (4.0 * Z)**3 / (8.0 * np.pi) * np.exp(-4.0 * Z * r1)
    weight = np.exp(-2.0 * Z * (r1 + r2)) * boost(u) / proposal
    weight *= 4.0 * np.pi * radius**3 / 3.0
    norm = (np.pi / Z**3)**2 * np.mean(boost(u_test))
    energy = local_energy(r1, r2, u, gamma)
    probability = np.mean(weight * (np.sign(g) * energy > THRESHOLD)) / norm
    measured = 3.0 * THRESHOLD**3 * probability
    assert abs(measured / predicted - 1.0) < 0.015
    assert not np.any(-np.sign(g) * energy > THRESHOLD)
    print(f"gamma = {gamma:.2f}: g = {g:+.1f}, P0 = {on_top:.4f} bohr^-3, "
          f"C = {predicted:.4f}, sampled C = {measured:.4f} hartree^3")
    if gamma == 0.0:
        C_HELIUM = predicted

# Wrong electron-nucleus cusp in hydrogen: Slater and Gaussian orbitals
r = sp.symbols("r", positive=True)
for name, orbital in (("exp(-1.2 r)", sp.exp(-sp.Rational(6, 5) * r)),
                      ("exp(-0.3 r^2)", sp.exp(-sp.Rational(3, 10) * r**2))):
    kinetic = -(sp.diff(orbital, r, 2) + 2 * sp.diff(orbital, r) / r) / 2
    el = sp.simplify(kinetic / orbital) - 1 / r
    g = float(sp.limit(sp.expand(r * el), r, 0))
    el_num, orb_num = sp.lambdify(r, el), sp.lambdify(r, orbital)
    shell = lambda x: 4.0 * np.pi * x**2 * orb_num(x)**2
    norm = quad(shell, 0, np.inf)[0]
    predicted = 4.0 * np.pi * abs(g)**3 * float(orbital.subs(r, 0))**2 / norm
    edge = brentq(lambda x: np.sign(g) * el_num(x) - 5000.0, 1e-7, 1e-2,
                  xtol=1e-14)
    measured = 3.0 * 5000.0**3 * quad(shell, 0, edge, epsabs=0)[0] / norm
    assert abs(measured / predicted - 1.0) < 0.01
    print(f"Hydrogen {name}: g = {g:+.2f}, C = {predicted:.4f}, "
          f"from tail {measured:.4f} hartree^3")

# Moments of the helium local energy without Jastrow factor
mean_exact = -Z**2 + 5.0 * Z / 8.0
variance_exact = 53.0 * Z**2 / 192.0
inverse1 = average(lambda u: 1.0 / u)
inverse2 = average(lambda u: 1.0 / u**2)
assert abs(-Z**2 + inverse1 - mean_exact) < 1e-7
assert abs(inverse2 - inverse1**2 - variance_exact) < 1e-7
print(f"No Jastrow: mean E_L = {mean_exact:.4f} hartree "
      f"= {mean_exact * HARTREE_EV:.2f} eV")
print(f"No Jastrow: variance = {variance_exact:.4f} hartree^2, "
      f"standard deviation = {np.sqrt(variance_exact):.4f} hartree")
fourth = {}
for cutoff in (10.0, 100.0, 1000.0):
    fourth[cutoff] = average(lambda u: u**-4.0, 1.0 / cutoff)
    print(f"Fourth moment about -Z^2, cut at {cutoff:.0f} hartree: "
          f"{fourth[cutoff]:.2f} hartree^4")
growth = (fourth[1000.0] - fourth[100.0]) / 900.0
assert abs(growth / C_HELIUM - 1.0) < 0.01
print(f"Growth of fourth moment per unit cutoff: {growth:.4f} hartree^3")

# Batches of independent samples, wrong cusp against right cusp
SIZES = (1000, 27000)
BLOCK = 270_000


def wrong_cusp_block():
    return -Z**2 + 1.0 / sample_pairs(BLOCK)[2]


def right_cusp_block():
    """Rejection sampling with the Jastrow factor, gamma = 1/2."""
    r1, r2, u = sample_pairs(480_000)
    ceiling = np.exp(1.0 / B)
    keep = rng.uniform(0.0, ceiling, u.size) < np.exp(u / (1.0 + B * u))
    energy = local_energy(r1[keep], r2[keep], u[keep], 0.5)
    assert energy.size >= BLOCK
    assert energy.min() > -4.25 - 1e-6 and energy.max() < 1.0 + 1e-6
    return energy[:BLOCK]


def batch_statistics(draw_block, blocks):
    """Rows: mean and second moment about -Z^2, variance, largest excess."""
    collected = {n: [] for n in SIZES}
    for _ in range(blocks):
        excess = draw_block() + Z**2
        for n in SIZES:
            group = excess.reshape(-1, n)
            mean = group.mean(axis=1)
            second = (group * group).mean(axis=1)
            collected[n].append(np.array(
                [mean, second, second - mean**2, group.max(axis=1)]))
    return {n: np.concatenate(v, axis=1) for n, v in collected.items()}


def spread(values):
    low, high = np.percentile(values, [25, 75])
    return high - low


def decay_power(stats, row):
    ratio = spread(stats[SIZES[0]][row]) / spread(stats[SIZES[1]][row])
    return np.log(ratio) / np.log(SIZES[1] / SIZES[0])


wrong = batch_statistics(wrong_cusp_block, 60)
right = batch_statistics(right_cusp_block, 40)
small, large = SIZES
print(f"Batches of {large} samples: {wrong[large].shape[1]} with wrong cusp, "
      f"{right[large].shape[1]} with right cusp")

pooled = wrong[small][1].mean() - wrong[small][0].mean()**2
assert abs(pooled / variance_exact - 1.0) < 0.05
scaled_error = wrong[small][0].std() * np.sqrt(small)
assert abs(scaled_error / np.sqrt(variance_exact) - 1.0) < 0.04
print(f"Wrong cusp: pooled sample variance = {pooled:.4f} hartree^2")
print(f"Wrong cusp: sqrt(N) * error of mean, N = {small}: "
      f"{scaled_error:.4f} hartree")

for n in SIZES:
    median_largest = np.median(wrong[n][3])
    expected = (C_HELIUM * n / (3.0 * np.log(2.0)))**(1.0 / 3.0)
    assert abs(median_largest / expected - 1.0) < 0.08
    print(f"N = {n}: median largest E_L + Z^2: sampled {median_largest:.2f}, "
          f"predicted {expected:.2f} hartree")
    print(f"N = {n}: shift of variance by that sample, predicted: "
          f"{expected**2 / n:.4f} hartree^2")
    print(f"N = {n}: quartile width of sample variance: wrong cusp "
          f"{spread(wrong[n][2]):.4f}, right cusp "
          f"{spread(right[n][2]):.5f} hartree^2")

power_mean = decay_power(wrong, 0)
power_second = decay_power(wrong, 1)
power_variance = decay_power(wrong, 2)
power_right = decay_power(right, 2)
# Tolerances cover quartile noise of several hundred batches and finite N
assert abs(power_mean - 0.5) < 0.07
assert abs(power_second - 1.0 / 3.0) < 0.08
assert power_variance < 0.42
assert abs(power_right - 0.5) < 0.08
print(f"Width ~ N^-p, wrong cusp, mean energy: p = {power_mean:.3f}")
print(f"Width ~ N^-p, wrong cusp, second moment about -Z^2: "
      f"p = {power_second:.3f}")
print(f"Width ~ N^-p, wrong cusp, sample variance: p = {power_variance:.3f}")
print(f"Width ~ N^-p, right cusp, sample variance: p = {power_right:.3f}")
right_mean = right[small][0].mean() - Z**2
right_variance = right[small][1].mean() - right[small][0].mean()**2
print(f"Right cusp: mean E_L = {right_mean:.4f} hartree, "
      f"variance = {right_variance:.4f} hartree^2")
print(f"Right cusp: largest E_L in all batches = "
      f"{right[small][3].max() - Z**2:.3f} hartree")

# Pair in a harmonic trap, relative motion, no Jastrow factor:
# s wave (opposite spins) against p wave (parallel spins)
x, y, z = sp.symbols("x y z", real=True)
r_sq = x**2 + y**2 + z**2
for wave, ideal in ((0, 3.0), (1, 5.0)):
    pair = z**wave * sp.exp(-r_sq / 4)
    laplacian = sum(sp.diff(pair, q, 2) for q in (x, y, z))
    smooth = sp.simplify(-laplacian / pair + r_sq / 4)
    assert smooth.is_number
    el_num = sp.lambdify((x, y, z), smooth + 1 / sp.sqrt(r_sq), "numpy")
    count = 2_000_000
    px, py = rng.standard_normal((2, count))
    pz = np.sqrt(2.0 * rng.standard_gamma(wave + 0.5, count))
    excess = el_num(px, py, pz) - float(smooth)
    power = np.log2(np.mean(excess > 1.7) / np.mean(excess > 3.4))
    # finite thresholds lower the power slightly; counting noise is about 0.1
    assert abs(power - ideal) < 0.45
    print(f"Trapped pair, l = {wave}: P(excess > T) ~ T^-q with q = {power:.2f}")

# Nodes of an inexact function: one particle in a one-dimensional oscillator
trial = (x + x**2) * sp.exp(-x**2 / 2)
el_node = sp.simplify(-sp.diff(trial, x, 2) / (2 * trial) + x**2 / 2)
points = 3_200_000
grid = (np.arange(points) + 0.5) * 16.0 / points - 8.0
density = sp.lambdify(x, trial, "numpy")(grid)**2
energy = sp.lambdify(x, el_node, "numpy")(grid)
tail = [density[np.abs(energy) > t].sum() for t in (100.0, 200.0)]
node_power = np.log2(tail[0] / tail[1])
assert abs(node_power - 3.0) < 0.05
assert energy.max() > 200.0 and energy.min() < -200.0
print(f"Nodal tail: P(|E_L| > T) ~ T^-q with q = {node_power:.3f}")

print("all good")
```

Running it gives:

```
Helium: Z = 2, Jastrow range parameter b = 1.0 bohr^-1
gamma = 0.00: u*E_L at u = 0.001 bohr: 0.9960 hartree bohr
gamma = 0.25: u*E_L at u = 0.001 bohr: 0.4974 hartree bohr
gamma = 0.50: u*E_L at u = 0.001 bohr: -0.0013 hartree bohr
gamma = 1.00: u*E_L at u = 0.001 bohr: -0.9990 hartree bohr
Fraction with u < 0.5 bohr: density 0.1203, sampled 0.1199
gamma = 0.00: g = +1.0, P0 = 0.3183 bohr^-3, C = 4.0000, sampled C = 3.9805 hartree^3
gamma = 0.25: g = +0.5, P0 = 0.2485 bohr^-3, C = 0.3904, sampled C = 0.3902 hartree^3
gamma = 1.00: g = -1.0, P0 = 0.1156 bohr^-3, C = 1.4531, sampled C = 1.4538 hartree^3
Hydrogen exp(-1.2 r): g = +0.20, C = 0.0553, from tail 0.0553 hartree^3
Hydrogen exp(-0.3 r^2): g = -1.00, C = 1.0488, from tail 1.0483 hartree^3
No Jastrow: mean E_L = -2.7500 hartree = -74.83 eV
No Jastrow: variance = 1.1042 hartree^2, standard deviation = 1.0508 hartree
Fourth moment about -Z^2, cut at 10 hartree: 30.39 hartree^4
Fourth moment about -Z^2, cut at 100 hartree: 389.44 hartree^4
Fourth moment about -Z^2, cut at 1000 hartree: 3989.34 hartree^4
Growth of fourth moment per unit cutoff: 3.9999 hartree^3
Batches of 27000 samples: 600 with wrong cusp, 400 with right cusp
Wrong cusp: pooled sample variance = 1.0961 hartree^2
Wrong cusp: sqrt(N) * error of mean, N = 1000: 1.0388 hartree
N = 1000: median largest E_L + Z^2: sampled 12.50, predicted 12.44 hartree
N = 1000: shift of variance by that sample, predicted: 0.1547 hartree^2
N = 1000: quartile width of sample variance: wrong cusp 0.3457, right cusp 0.01243 hartree^2
N = 27000: median largest E_L + Z^2: sampled 37.96, predicted 37.31 hartree
N = 27000: shift of variance by that sample, predicted: 0.0516 hartree^2
N = 27000: quartile width of sample variance: wrong cusp 0.1377, right cusp 0.00233 hartree^2
Width ~ N^-p, wrong cusp, mean energy: p = 0.504
Width ~ N^-p, wrong cusp, second moment about -Z^2: p = 0.310
Width ~ N^-p, wrong cusp, sample variance: p = 0.279
Width ~ N^-p, right cusp, sample variance: p = 0.508
Right cusp: mean E_L = -2.8262 hartree, variance = 0.1878 hartree^2
Right cusp: largest E_L in all batches = 0.018 hartree
Trapped pair, l = 0: P(excess > T) ~ T^-q with q = 2.90
Trapped pair, l = 1: P(excess > T) ~ T^-q with q = 4.75
Nodal tail: P(|E_L| > T) ~ T^-q with q = 3.000
all good
```
